# Growth per Cycle of Hemispherical Islands Meeting on a Square Grid

An engineer deposits a film by atomic layer deposition on a surface where it nucleates poorly, and weighs the sample after every cycle. Growth starts near zero, climbs to more than one and a half times the value expected of the process, and then sinks back. If the expected value is taken as a ceiling, the excess looks like a fault: a leaking valve, an incomplete purge, a parasitic reaction in the gas. If the excess is taken as the true growth per cycle, every thick film comes out too thin. There is a third possibility, which needs no fault in the reactor. Once they cover enough of the substrate, islands can expose more surface than a flat film, and a self-limiting process adds material in proportion to exposed surface. For hemispheres on a square grid the growth can be calculated in full, and its largest value is $\pi/2$ times that of a flat film. At random sites, hemispheres that all start together reach only 1.28 times the flat-film value, so on an ordinary surface this geometry may explain only part of so large an excess, and the reactor should still be checked.

## The model

Nuclei of negligible size appear at the same moment on a square grid of spacing $b$. The substrate between them does not grow. In each cycle every exposed film surface advances by the same distance $d$ along its normal. This assumes that growth is isotropic and that each dose saturates the whole exposed surface.

After one cycle the film consists of all points above the substrate that lie within $d$ of the old film. Take one hemisphere of radius $r$ and a point at distance $s>r$ from its centre. The nearest point of the hemisphere lies on the line to the centre, at distance $s-r$, so the new island is a hemisphere of radius $r+d$. A point within $d$ of a union of islands is within $d$ of at least one of them. The film therefore remains a union of hemispheres after contact, and after $n$ cycles their common radius is $r=nd$.

Let $\rho$ be the distance from a nucleus, measured in the substrate plane. The hemisphere has height $\sqrt{r^2-\rho^2}$ there. As all radii are equal, the highest island above any point is that of the nearest nucleus. Each nucleus thus owns a square cell of side $b$ centred on it, and the mean thickness (film volume per substrate area) is

$$H(r)=\frac{1}{b^2}\int_{\text{cell},\,\rho<r}\sqrt{r^2-\rho^2}\;dA. \tag{1}$$

Define the growth ratio $g=dH/dr$. When (1) is differentiated, the moving edge $\rho=r$ contributes nothing, because the height vanishes there. What remains is

$$g(r)=\frac{1}{b^2}\int_{\text{cell},\,\rho<r}\frac{r}{\sqrt{r^2-\rho^2}}\;dA=\frac{S(r)}{b^2}. \tag{2}$$

The last step holds because the sphere's normal makes an angle $\theta$ with the vertical, where $\cos\theta=\sqrt{r^2-\rho^2}/r$, and a plane element $dA$ lies under a surface element $dA/\cos\theta$. So $S$ is the exposed film area per cell.

The growth in cycle $n$ is

$$G_n=H(nd)-H\big((n-1)d\big)=\int_{(n-1)d}^{nd}g(r)\,dr, \tag{3}$$

which is $d$ times the average of $g$ over the cycle. A flat continuous film has $S=b^2$, hence $g=1$ and $G_n=d$. The ratio $G_n/d$ compares a cycle with this continuous-film value.

## Up to first contact

For $r\le b/2$ the whole hemisphere is exposed, so $S=2\pi r^2$ and

$$g=2\pi\left(\frac rb\right)^2,\qquad r\le \frac b2. \tag{4}$$

The covered fraction of the substrate is $\pi r^2/b^2$, so $g$ is twice the coverage: a hemisphere has twice the area of its footprint. The ratio passes 1 when half the substrate is still bare. At contact, $r=b/2$, the coverage is $\pi/4$ and

$$g\left(\frac b2\right)=\frac{\pi}{2}. \tag{5}$$

The mean thickness at that moment is the volume $\tfrac23\pi(b/2)^3$ divided by $b^2$, which is $\pi b/12$.

## After contact

Equation (5) gives a value, and it must still be shown to be the maximum. Once $r>b/2$, each sphere loses the parts that reach beyond the four walls of its cell. To find the area of such a part, cut the sphere into rings around the axis perpendicular to the wall. A ring at axial distance $x$ has radius $\sqrt{r^2-x^2}$ and slant width $r\,dx/\sqrt{r^2-x^2}$, so its area is $2\pi r\,dx$. Integration from $x=b/2$ to $x=r$ gives $2\pi r(r-b/2)$. Half of this cap lies above the substrate, so each wall removes $\pi r(r-b/2)$.

The four half-caps do not overlap until the sphere reaches the corners of the cell, at $r=b/\sqrt2$. Up to that radius

$$S=2\pi r^2-4\pi r\left(r-\frac b2\right)=2\pi r(b-r). \tag{6}$$

Dividing by $b^2$ and completing the square,

$$g=2\pi\,\frac rb\left(1-\frac rb\right)=\frac\pi2-2\pi\left(\frac rb-\frac12\right)^2,\qquad \frac b2\le r\le\frac b{\sqrt2}. \tag{7}$$

The ratio falls from the moment of contact, but it starts to fall with zero slope. Just before contact the slope from (4) is $4\pi r/b^2=2\pi/b$. The curve therefore has a kink: a steep rise ends in a flat top. The area of the full hemisphere still increases at the rate $4\pi r=2\pi b$, while each half-cap grows at the rate $\pi(2r-b/2)=\pi b/2$. Four of them cancel the gain.

For $r\ge b/\sqrt2$ the substrate is covered and the integral in (2) runs over the whole cell:

$$g=\frac1{b^2}\int_{\text{cell}}\left(1-\frac{\rho^2}{r^2}\right)^{-1/2}dA. \tag{8}$$

At every fixed $\rho>0$ the integrand decreases as $r$ increases, so $g$ decreases too. Equation (4) rises, (7) and (8) fall, and the pieces join continuously. First contact is the only maximum of $g$.

## The thick film

For $r\gg b$ the integrand of (8) is $1+\rho^2/(2r^2)$ to leading order. With $x$ and $y$ uniformly distributed between $-b/2$ and $b/2$, each has mean square $b^2/12$, so the mean of $\rho^2$ is $b^2/6$. Hence

$$g\simeq1+\frac{b^2}{12r^2},\qquad H\simeq r-\frac{b^2}{12r}. \tag{9}$$

The second result follows from $\sqrt{r^2-\rho^2}\simeq r-\rho^2/(2r)$, and its derivative reproduces the first.

Since $H-r\to0$,

$$\int_0^\infty(g-1)\,dr=0. \tag{10}$$

The excess after half coverage repays the deficit before it in full. A straight line through the data of a very thick film therefore passes through zero thickness at zero cycles, and shows no nucleation delay although the first cycles deposit almost nothing. This holds because all nuclei are present from the start; if they form only after an incubation period, that period remains as an offset in cycles. At finite thickness a small apparent delay remains: the tangent at radius $r$ meets the thickness axis at $H-gr\simeq-b^2/(6r)$.

If the nuclei start with a radius $r_0<b/2$, then $r=r_0+nd$. The maximum of $g$ is unchanged, contact comes earlier by $r_0/d$ cycles, and the thick-film line starts at $r_0$, provided the thickness includes the starting nuclei. If only the added material is weighed, the line starts lower by their mean thickness, $2\pi r_0^3/(3b^2)$.

## Cycles of finite size

A real cycle averages $g$ over an interval, so by (3) no cycle reaches $\pi/2$. Write $\delta=d/b$, and let a fraction $f$ of the contact cycle, $0<f\le1$, pass before the islands touch. At a distance $tb$ before contact, (4) gives a shortfall from $\pi/2$ of $2\pi t-2\pi t^2$. At a distance $tb$ after it, (7) gives $2\pi t^2$. The average shortfall in the contact cycle is then

$$\epsilon_0=\frac1\delta\left[\int_0^{f\delta}(2\pi t-2\pi t^2)\,dt+\int_0^{(1-f)\delta}2\pi t^2dt\right]=\pi f^2\delta+\frac{2\pi}3\delta^2\left[(1-f)^3-f^3\right]. \tag{11}$$

The next cycle runs from $(1-f)\delta$ to $(2-f)\delta$ after contact. With $u=1-f$,

$$\epsilon_1=\frac{2\pi}{3}\delta^2\left[(1+u)^3-u^3\right]=\frac{2\pi}3\delta^2(1+3u+3u^2). \tag{12}$$

This uses (7), and so needs $2\delta\le1/\sqrt2-1/2$, or $\delta\le0.10$. Later cycles are smaller because $g$ is falling. The cycle before the contact cycle has the shortfall

$$\epsilon_{-1}=\pi\delta(1+2f)-\frac{2\pi}3\delta^2(1+3f+3f^2). \tag{13}$$

The two brackets multiplying $\delta^2$ in (12) and (13) add up to $5+3(f^2+u^2)\le8$, so $\epsilon_{-1}-\epsilon_1\ge\pi\delta-\tfrac{16}3\pi\delta^2$. This is positive for $\delta<3/16$. Still earlier cycles are smaller again, because $g$ is rising there.

The largest cycle is therefore the contact cycle or the next one. Since $u<1$, the bracket in (12) is below 7, and the largest cycle falls short of $\pi/2$ by less than $\tfrac{14}3\pi\delta^2$. If contact coincides with the end of a cycle, then $f=1$ and the following cycle wins, with a shortfall of $\tfrac{2\pi}3\delta^2$.

## Why the square grid is a border case

Let each nucleus have $m$ nearest neighbours at distance $b$ and a regular $m$-sided cell. Then (6) becomes $S=2\pi r^2-m\pi r(r-b/2)$, as long as the caps do not overlap, and just after contact

$$\frac{dS}{dr}=4\pi r-m\pi\left(2r-\frac b2\right)\;\longrightarrow\;\pi b\left(2-\frac m2\right). \tag{14}$$

This is zero for $m=4$. On a triangular grid, $m=6$, the slope is negative and the maximum is again at contact. The cell area is $\sqrt3\,b^2/2$, so the peak is $(\pi b^2/2)/(\sqrt3\,b^2/2)=\pi/\sqrt3\approx1.814$.

On a honeycomb, $m=3$, the area still grows after contact. The cell area is $3\sqrt3\,b^2/4$, which gives a ratio of 1.209 at contact. Now $S=\tfrac32\pi rb-\pi r^2$ is largest at $r=3b/4$, before the corners are reached at $r=b$. The peak ratio there is $\sqrt3\,\pi/4\approx1.360$. That the peak coincides with first contact is thus a property of the grid as well as of the island shape.

## A worked example

Take rough values for the deposition of LiF: $d=0.10$ nm per cycle in a continuous film, and an assumed spacing $b=10$ nm, which means $1.0\times10^{12}$ nuclei per cm². Then $\delta=0.010$. Contact comes at $r=5.0$ nm, at the end of cycle $5.0/0.10=50$. The coverage is 0.785 and the mean thickness is $\pi(10\ \text{nm})/12=2.62$ nm, whereas 50 cycles on a continuous film would have added 5.0 nm.

Before contact, (3) and (4) give $G_n/d=\tfrac{2\pi}3\delta^2[n^3-(n-1)^3]$. For cycle 50 the bracket is $125000-117649=7351$, and the ratio is $2.0944\times10^{-4}\times7351=1.540$. Cycle 51 follows from (12) with $u=0$: the shortfall is 0.00021 and the ratio 1.571. It is the largest cycle, and it adds 0.157 nm.

| Cycle | $G_n/d$ |
|---|---|
| 1 | 0.0002 |
| 25 | 0.377 |
| 40 | 0.980 |
| 50 | 1.540 |
| 51 | 1.571 |
| 60 | 1.514 |
| 71 | 1.307 |
| 100 | 1.104 |

The top is lopsided. Ten cycles before cycle 50 the ratio is 0.980, and ten cycles after it 1.514, as the kink between (4) and (7) requires. The substrate is covered at $r=7.07$ nm, during cycle 71, while the ratio is still about 1.30. A closed film is not yet a flat one.

To come within 1% of the continuous value, (9) asks for $r=b/\sqrt{0.12}=28.9$ nm, or 289 cycles. The full integral gives 292. After 500 cycles the thickness is 49.83 nm, which is 0.17 nm below $nd$, as (9) predicts. The tangent at that point meets the thickness axis at $-0.33$ nm, an apparent delay of about three cycles. A straight line fitted over a range that includes thinner films gives more: about 7.5 cycles for cycles 100 to 500.

## Random sites, flat faces and late nuclei

In the following comparisons the density $N=1/b^2$ and the increment $d$ are held fixed.

Let the nuclei be scattered at random. A point at height $z$ is outside the film if no nucleus lies within the in-plane distance $\sqrt{r^2-z^2}$, which has probability $e^{-\pi N(r^2-z^2)}$. Therefore

$$H=\int_0^r\left[1-e^{-\pi N(r^2-z^2)}\right]dz,\qquad g=2\pi Nr\,e^{-\pi Nr^2}\int_0^re^{\pi Nz^2}dz. \tag{15}$$

The upper limit contributes nothing to $g$ because the bracket vanishes at $z=r$. With $x=r\sqrt{\pi N}$ and $t=z\sqrt{\pi N}$,

$$g=2x\,e^{-x^2}\int_0^xe^{t^2}dt=2xD(x), \tag{16}$$

where $D$ is the Dawson function. For small $x$ this is $2x^2=2\pi Nr^2$, in agreement with (4). Its maximum is 1.285, at cycle 85. Some pairs touch early and others late, so there is no common moment of contact and no kink.

This matters when a nucleus density is read from the position of the peak. The grid formula $N=1/(2r)^2$, applied to a peak at $r=8.5$ nm, gives $3.5\times10^{11}$ cm⁻², too low by a factor of 2.9 if the sites are in fact random.

Now let the islands have flat faces. LiF has the rock-salt structure, for which {100} faces are natural, so a hemisphere is a doubtful shape. Consider square blocks of half-width $r$ and height $r$ (the upper halves of cubes, listed as cubes in the output), aligned with the grid, whose faces each advance by $d$ while the edges stay sharp. The volume is $4r^3$, so $g=12(r/b)^2$. This reaches 3 at contact. The film then closes at once into a flat layer, and $g$ drops to 1.

With aligned blocks at random sites, a point below height $r$ is uncovered with probability $e^{-u}$, where $u=4Nr^2$. Then $H=r(1-e^{-u})$, and since $r\,du/dr=2u$,

$$g=1+(2u-1)e^{-u}. \tag{17}$$

The derivative with respect to $u$ is $(3-2u)e^{-u}$, so the maximum lies at $u=3/2$ and equals $1+2e^{-3/2}=1.446$. In the example this is at cycle 61.

Finally, let the nuclei stay on the square grid but appear at random times spread evenly over the first 20 cycles. A numerical sample of 1600 islands gives a peak of 1.54, averaged over four cycles, in cycles 65 to 68. Around cycle 50 the ratio is only 1.02. The radii are then spread evenly between 3 and 5 nm, with mean square $16+\tfrac{4}{12}=16.33$ nm², and (4) averaged over islands gives $2\pi\times0.1633=1.03$. A spread of this size lowers the peak only slightly. The peak comes about 15 cycles later, of which 10 are simply the mean delay in nucleation.

## Comparison with real deposition

An increment near 0.1 nm per cycle is a realistic rough value for LiF. The spacing of 10 nm is an assumption, since nucleus density depends strongly on the substrate and its preparation. With a lattice constant of about 0.40 nm, the (100) layers are 0.20 nm apart, so one cycle adds half a layer on average. The smoothly growing radius is an average over atomic steps; at contact an island is about 25 layers high. On an unpatterned surface there is no reason to expect a regular grid, and replacing it by random sites lowers the peak from 1.57 to 1.28. Flat faces can act the other way: blocks aligned with the grid raise the peak to 3.0, and blocks at random sites reach 1.45 instead of 1.28, whether aligned or not, since only the footprint area enters (17). The value 3.0 depends on the alignment; on the same grid, blocks turned by 45° reach only 1.67. A measured peak therefore does not by itself identify the island shape.

The equal increments also place a demand on the reactor. At the peak, hemispheres on the square grid take up 57% more material per cycle than a flat film does. A dose just sufficient for a flat film would leave part of the islands unsaturated, and the peak would be cut down. Under the assumptions of this model, the dose should be set for the largest exposed area. On the square grid, the continuous-film growth should be taken from cycles for which $b^2/(12r^2)$ is below the accuracy required. At random sites of the same density the excess is about twice as large: for thick films (16) gives $g-1\simeq b^2/(2\pi r^2)$, and in the example the ratio comes within 1% of the continuous value only after about 405 cycles. The numerical output lists the values for the example.

## Calculated quantities

```
INPUTS (rough values, LiF deposition)
spacing of nuclei b: 10.0 nm
nucleus density: 1.00e+12 cm^-2
increment d (continuous-film growth): 0.10 nm/cycle
d/b: 0.010
LiF lattice constant, rough: 0.40 nm
d in (100) layer spacings: 0.50
SQUARE GRID, HEMISPHERES
radius at first contact: 5.00 nm
contact at end of cycle: 50
island height at contact: 25 layers
coverage at contact: 0.7854
mean thickness at contact: 2.618 nm
pi/2: 1.57080
growth ratio from volume at contact: 1.5708
cycle 1: ratio 0.00021, growth 0.000021 nm
cycle 10: ratio 0.05676, growth 0.005676 nm
cycle 25: ratio 0.37720, growth 0.037720 nm
cycle 40: ratio 0.98039, growth 0.098039 nm
cycle 50: ratio 1.53959, growth 0.153959 nm
cycle 51: ratio 1.57059, growth 0.157059 nm
cycle 52: ratio 1.56933, growth 0.156933 nm
cycle 60: ratio 1.51404, growth 0.151404 nm
cycle 71: ratio 1.30681, growth 0.130681 nm
cycle 100: ratio 1.10387, growth 0.110387 nm
largest cycle: 51
its shortfall from pi/2: 0.000209
bound on shortfall: 0.001466
radius when substrate is covered: 7.071 nm
cycles to cover substrate: 70.7
ratio when substrate is covered: 1.3013
cycles until ratio is 1.01: 292
thickness after 500 cycles: 49.833 nm
OTHER GRIDS, HEMISPHERES
triangular, ratio at contact: 1.8138
honeycomb, ratio at contact: 1.2092
honeycomb, peak ratio: 1.3603
honeycomb, peak radius / b: 0.750
NEGLECTED EFFECTS, SAME DENSITY AND INCREMENT
random hemispheres, peak ratio: 1.2847
random hemispheres, peak cycle: 85
cubes on square grid, ratio at contact: 3.00
random aligned cubes, peak ratio: 1.4463
random aligned cubes, peak cycle: 61
spread of nucleation times: 20 cycles
spread, ratio in cycles 49-52: 1.02
spread, peak ratio (4-cycle mean): 1.54
spread, peak window: cycles 65-68
```
